\section*{In-plane subband mass of a finite well with different barrier mass}

\section{A thin well}

An electron moves in a layer of width $L$ and effective mass $m_w$ between thick barriers of mass $m_b$ and height $V_0$. It is free in the plane, with wavevector $k$, and bound along the normal $z$. Write
\begin{equation}
X=\frac{\hbar^2k^2}{2},
\end{equation}
so that the in-plane kinetic energy is $X/m_w$ in the well and $X/m_b$ in the barriers. With energies counted from the well bottom, the envelope $F(z)$ obeys
\begin{equation}
-\frac{\hbar^2}{2}\left(\frac{F'}{m}\right)'+\left(V+\frac{X}{m}\right)F=EF .
\label{eq:ode}
\end{equation}

Let the well be so thin that $F$ hardly changes across it. Outside, $F\propto e^{-\kappa|z|}$. Integrating \eqref{eq:ode} over the well, where $V=0$, gives
\begin{equation}
-\frac{2\kappa}{m_b}=\frac{2L}{\hbar^2}\left(\frac{X}{m_w}-E\right).
\end{equation}
The level lies just below the barrier edge, so to leading order $E$ may be replaced here by $V_0+X/m_b$:
\begin{equation}
\kappa=\frac{m_bL}{\hbar^2}\left[V_0-X\left(\frac1{m_w}-\frac1{m_b}\right)\right].
\end{equation}
The equation in the barrier gives $E=V_0+X/m_b-\hbar^2\kappa^2/2m_b$. Differentiating at $X=0$,
\begin{equation}
\frac{dE}{dX}=\frac1{m_b}+\frac{m_bV_0L^2}{\hbar^2}\left(\frac1{m_w}-\frac1{m_b}\right).
\label{eq:thin}
\end{equation}
The prefactor is a probability. The integral of $F^2$ is $L$ inside and $2\int_0^\infty e^{-2\kappa s}ds=1/\kappa$ outside, so the well holds the fraction $P_w\simeq\kappa L=m_bV_0L^2/\hbar^2$. Equation \eqref{eq:thin} therefore reads $dE/dX=P_w/m_w+(1-P_w)/m_b$. The inverse masses are averaged with the probabilities of the two materials. This form holds for every bound subband and any width.

\section{Model and statement}

The model is a single conduction valley with the Hamiltonian in \eqref{eq:ode}. For $|z|<a=L/2$, $m=m_w$ and $V=0$; outside, $m=m_b$ and $V=V_0$. Each layer's mass is isotropic and independent of energy. Integrating \eqref{eq:ode} over a vanishing interval around an interface shows that $F'/m$ is continuous; $F$ is continuous too. Neither condition contains $k$.

Since $E$ depends on $k$ through $X$, the expansion $E=E_0+X\,(dE/dX)_0+O(X^2)$ gives
\begin{equation}
\frac1{m_\parallel}\equiv\frac1{\hbar^2}\left.\frac{d^2E}{dk^2}\right|_{k=0}=\left.\frac{dE}{dX}\right|_{X=0}.
\end{equation}
The result to be shown is
\begin{equation}
\boxed{\;\frac1{m_\parallel}=\frac{P_w}{m_w}+\frac{P_b}{m_b},\qquad P_w+P_b=1,\;}
\label{eq:main}
\end{equation}
where $P_w$ and $P_b$ are the probabilities of finding the $k=0$ state in the well and in the barriers.

\section{Proof from two wavevectors}

Let $F_k$ and $F_0$ be real solutions of the same subband at $k$ and at zero:
\begin{align}
-\tfrac{\hbar^2}{2}(F_k'/m)'+VF_k+(X/m)F_k&=E(k)F_k,\\
-\tfrac{\hbar^2}{2}(F_0'/m)'+VF_0&=E(0)F_0 .
\end{align}
Multiply the first by $F_0$, the second by $F_k$, and subtract. The terms in $V$ cancel. The derivative terms combine into a total derivative, because the products $F_0'F_k'/m$ cancel:
\begin{equation}
F_0\left(\frac{F_k'}m\right)'-F_k\left(\frac{F_0'}m\right)'
=\frac{d}{dz}\left(F_0\frac{F_k'}m-F_k\frac{F_0'}m\right).
\end{equation}
The bracket on the right is continuous at the interfaces and vanishes at infinity, so its derivative integrates to zero. What remains is
\begin{equation}
[E(k)-E(0)]\int F_0F_k\,dz=X\int\frac{F_0F_k}{m}\,dz .
\label{eq:identity}
\end{equation}
No approximation has been made. Divide by $X$ and let $k\to0$. The level and its envelope change continuously with $k$, as the next section confirms, so $F_k\to F_0$ and
\begin{equation}
\left.\frac{dE}{dX}\right|_0=\frac{\int F_0^2/m\,dz}{\int F_0^2\,dz}.
\end{equation}
Since $m$ is constant in each layer, this is \eqref{eq:main}.

Starting from two neighbouring nonzero wavevectors gives in the same way $dE/dX=\langle1/m\rangle_k$, with the probabilities taken at that $k$. The group velocity is $v=\hbar^{-1}dE/dk=\hbar k\,dE/dX$. At finite $k$ the average thus gives the velocity mass $\hbar k/v$, whereas the curvature $d^2E/dk^2$ contains a further term from the change of the probabilities.

\section{Probabilities in closed form}

For an even state take $F=\cos qz$ inside and $F=\cos(qa)\,e^{-\kappa(|z|-a)}$ outside. Equation \eqref{eq:ode} requires
\begin{equation}
q^2=\frac{2(m_wE-X)}{\hbar^2},\qquad
\kappa^2=\frac{2[m_b(V_0-E)+X]}{\hbar^2}.
\label{eq:qk}
\end{equation}
With $\theta=qa$, continuity of $F'/m$ gives
\begin{equation}
G\equiv\frac{q}{m_w}\tan\theta-\frac{\kappa}{m_b}=0 .
\label{eq:match}
\end{equation}
From \eqref{eq:qk}, $dq=(m_wdE-dX)/\hbar^2q$ and $d\kappa=(-m_bdE+dX)/\hbar^2\kappa$. Also $d(q\tan qa)=(\tan\theta+\theta\sec^2\theta)\,dq$. Hence
\begin{equation}
\hbar^2dG=\frac{\tan\theta+\theta\sec^2\theta}{q}\left(dE-\frac{dX}{m_w}\right)
+\frac1\kappa\left(dE-\frac{dX}{m_b}\right).
\end{equation}
Multiplication by $\cos^2\theta$ turns the two coefficients into
\begin{equation}
N_w=a+\frac{\sin2\theta}{2q},\qquad N_b=\frac{\cos^2\theta}{\kappa},
\label{eq:norms}
\end{equation}
which are the integrals of $F^2$ over the well and over both barriers. Setting $dG=0$ gives
\begin{equation}
\frac{dE}{dX}=\frac{N_w/m_w+N_b/m_b}{N_w+N_b},\qquad P_b=\frac{N_b}{N_w+N_b}.
\label{eq:pb}
\end{equation}
This is a second derivation of \eqref{eq:main}. It also shows that $\partial G/\partial E=(N_w+N_b)/(\hbar^2\cos^2\theta)>0$. The root is simple, so $E$, $q$, $\kappa$ and $F_k$ vary continuously with $k$, as the first proof assumed.

For an odd state, $F=\sin qz$ inside and the matching condition is $(q/m_w)\cot\theta+\kappa/m_b=0$. Its differential contains $d(q\cot qa)=(\cot\theta-\theta\csc^2\theta)dq$. Multiplying by $-\sin^2\theta$ gives \eqref{eq:pb} again, now with
\begin{equation}
N_w=a-\frac{\sin2\theta}{2q},\qquad N_b=\frac{\sin^2\theta}{\kappa}.
\end{equation}

\subsection*{The wide well}

For the ground subband of a wide well at $k=0$, $q$ is small and $\kappa\simeq\kappa_0=\sqrt{2m_bV_0}/\hbar$. Then $\tan\theta$ is large, and \eqref{eq:match} gives $\cos\theta\simeq m_bq/(m_w\kappa_0)$, or $\theta\simeq\pi/2-m_bq/(m_w\kappa_0)$. Solving for $q$,
\begin{equation}
q\simeq\frac{\pi}{L_*},\qquad L_*=L+\frac{2m_b}{m_w\kappa_0}.
\end{equation}
To the same order $N_w\simeq L_*/2$ and $N_b\simeq(m_b/m_w)^2q^2/\kappa_0^3$, so that
\begin{equation}
P_b\simeq\frac{2\pi^2(m_b/m_w)^2}{(\kappa_0L_*)^3}.
\label{eq:wide}
\end{equation}
The mass approaches $m_w$ with a correction that falls as $L^{-3}$. In the opposite limit, Section 1 gives $m_\parallel\to m_b$.

\section{Away from zero wavevector}

Moving the common energy $X/m_b$ to the right of \eqref{eq:ode} leaves an effective barrier height
\begin{equation}
V_{\rm eff}=V_0-X\left(\frac1{m_w}-\frac1{m_b}\right).
\end{equation}
With constant masses, a heavier barrier material thus confines less strongly as $k$ grows. With energy-dependent masses this need not hold (Section 7).

For the size of the effect, expand the state as $F_k=F_0+X\sum_{n\ne0}c_nF_n+\dots$, where $F_n$ are the other normalized $k=0$ states, continuum included. The part of \eqref{eq:ode} linear in $X$, projected on $F_n$, gives $(E_n-E_0)c_n+\langle n|1/m|0\rangle=0$. Inserting this into $dE/dX=\langle1/m\rangle_k$ and integrating over $X$,
\begin{equation}
E=E_0+\frac{X}{m_\parallel}-SX^2+\dots,\qquad
S=\sum_{n\ne0}\frac{|\langle n|1/m|0\rangle|^2}{E_n-E_0}.
\label{eq:quartic}
\end{equation}
For the ground subband $S\ge0$. More generally, using $F_0$ as a trial function at finite $k$ shows that $E(k)\le E_0+X/m_\parallel$ while that subband is bound.

\section{Worked example}

Take $m_w=0.07\,m_0$, $m_b=0.09\,m_0$, $V_0=0.25$ eV and $L=6$ nm. These are round values in the rough range of a GaAs well between AlGaAs barriers. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$, the largest phase a bound state can have at $k=0$ is
\begin{equation}
\theta_0=a\frac{\sqrt{2m_wV_0}}{\hbar}=3\sqrt{\frac{0.07\times0.25}{0.0381}}=2.03 .
\end{equation}
The first even state has $\theta<\pi/2$. The first odd state needs $\theta>\pi/2$, because $\cot\theta$ must be negative, and the second even state needs $\theta>\pi$. Two subbands are therefore bound.

Numerical root finding gives $E_1=0.0606$ eV, with $q=0.3336$ nm$^{-1}$ and $\kappa=0.6690$ nm$^{-1}$. Then $\theta=1.001$, and \eqref{eq:norms} gives
\begin{align}
N_w&=3+\frac{\sin2.001}{2\times0.3336}=4.36\ \text{nm},\\
N_b&=\frac{\cos^2 1.001}{0.6690}=0.435\ \text{nm}.
\end{align}
Hence $P_b=0.0908$ and
\begin{equation}
\frac{m_0}{m_\parallel}=\frac{0.9092}{0.07}+\frac{0.0908}{0.09}=14.00,\qquad m_\parallel=0.0714\,m_0 .
\end{equation}
This is 2.1\% above the well mass. Averaging the masses instead of their inverses would give $0.0718\,m_0$.

The second subband lies at $0.218$ eV, close to the barrier edge, where $\kappa=0.276$ nm$^{-1}$. Its barrier probability is 0.483 and its mass $0.0784\,m_0$, which is 12\% above the well mass (with energy-dependent masses both the size and the origin of this shift change; see Section 7). One in-plane mass for both subbands would miss this difference.

With masses and barrier height held fixed, the ground subband changes with width as follows.
\begin{center}
\begin{tabular}{ccc}
$L$ (nm) & $P_b$ & $m_\parallel/m_0$\\
1 & 0.777 & 0.0846\\
2 & 0.475 & 0.0783\\
4 & 0.188 & 0.0731\\
6 & 0.091 & 0.0714\\
8 & 0.050 & 0.0708
\end{tabular}
\end{center}
At 8 nm, $\kappa_0=0.768$ nm$^{-1}$ and $L_*=11.3$ nm, and \eqref{eq:wide} gives $P_b\simeq0.049$, close to the tabulated value. At 1 nm the thin-well estimate is $P_w\simeq0.30$ against the tabulated 0.22, since $\kappa L$ is not yet small.

At $k=0.5$ nm$^{-1}$ in the 6 nm well, $X=0.0381\times0.25=0.00953$ eV\,$m_0$, and the effective barrier has dropped to 0.22 eV. The barrier probability has risen from 0.091 to 0.103. Matching at this $k$ puts the energy 0.175 meV below the parabola. A sum over the states of the discretized Hamiltonian gives $S=1.78$ eV$^{-1}m_0^{-2}$, hence $SX^2=0.162$ meV; higher orders supply the rest. With constant masses the ground subband is thus nearly parabolic here.

\section{Energy-dependent masses}

If the masses depend on energy, the average has to be corrected. For a solution of \eqref{eq:ode} with $m=m(z,E)$, multiplication by $F$ and integration gives
\begin{equation}
R=\int\left[\frac{\hbar^2F'^2}{2m}+VF^2+\frac{X}{m}F^2-EF^2\right]dz=0 .
\end{equation}
Now change $X$ slightly. The accompanying change of $F$ does not alter $R$ to first order, because $F$ satisfies \eqref{eq:ode} and the interface conditions. The explicit changes of $E$ and $X$ must therefore cancel. At $X=0$, with $F$ normalized,
\begin{equation}
-(1+Q)\,dE+\left\langle\frac1{m(E)}\right\rangle dX=0,\qquad
Q=\frac{\hbar^2}{2}\int\frac{\partial m}{\partial E}\frac{F'^2}{m^2}\,dz,
\end{equation}
and so
\begin{equation}
\frac1{m_\parallel}=\frac{\langle1/m(E)\rangle}{1+Q}.
\label{eq:nonpar}
\end{equation}

A two-band estimate takes $m(z,E)=m_j[1+(E-E_{c,j})/E_{g,j}]$ in layer $j$, with $E_{c,j}$ the local conduction edge. Rough gaps of 1.5 eV in the well and 1.9 eV in the barrier give $E_1=0.0615$ eV, $\langle m_0/m(E)\rangle=13.60$ and $Q=0.0241$. Then $m_0/m_\parallel=13.60/1.0241=13.28$ and $m_\parallel=0.0753\,m_0$. This is 5.4\% above the constant-mass result, a larger change than the 2.1\% that the barrier material gives with constant masses. At $E_1$ the two-band masses of well and barrier are $0.0729\,m_0$ and $0.0811\,m_0$, closer than the band-edge values, so the average over the two materials now lies only 0.9\% above the well value. The second subband moves to 0.208 eV with mass $0.0879\,m_0$, 25.5\% above $0.07\,m_0$, and the barrier material accounts for about 4\%. At $k=0.5$ nm$^{-1}$ the ground level lies 8.6 meV below its parabola, and the barrier share of $F^2$ falls from 0.089 to 0.087 instead of rising.

\section{Use in real wells}

In a GaAs well of this kind the assumption that fails first, among those sized here, is the constant mass. At 300 K, $k_BT=25.9$ meV. At the wavevector where the constant-mass in-plane energy equals $k_BT$, the two-band velocity mass is a further 3.0\% above its $k=0$ value; with constant masses the rise is 0.05\%. The layer masses must also belong to the temperature of use. In the two-band model, lowering both gaps by 0.10 eV, with $E_{g,j}/m_j$ and $V_0$ fixed, lowers $m_\parallel$ by 5.9\%. Phonon dressing beyond that in the input masses, alloy disorder, spin-orbit terms, remote bands and other valleys are not included, so these masses are uncertain already in the second digit. The anisotropic $k^4$ term that remote bands give GaAs, of about $-0.23$ eV\,nm$^4$, would alone raise the two-band mass from $0.0753\,m_0$ to roughly $0.077$--$0.080\,m_0$ in a first-order estimate, depending on how $\langle k_z^2\rangle$ is taken in the well and in the barriers.

For the ground-subband mass, electrostatics matters less here. For a sheet density of $5\times10^{11}$ cm$^{-2}$, spread evenly over the well, with permittivity 13 and donors beyond 10 nm spacers on both sides, the field at the well edge is 0.035 MV/cm. Finite-difference energies with this band bending change $m_\parallel$ by 0.08\%. Two such wells separated by a 10 nm barrier, without bending, have a ground-level splitting of 0.086 meV, far below $k_BT$.

The same density gives a zero-temperature Fermi energy $\pi\hbar^2n/m_\parallel=16.8$ meV, comparable with $k_BT$. In the dilute limit the second subband holds a fraction $(m_{\parallel2}/m_{\parallel1})e^{-(E_2-E_1)/k_BT}=2.5\times10^{-3}$ of the first subband's population, and with Fermi statistics at this density the fraction is $3.5\times10^{-3}$, or $5.5\times10^{-3}$ with the two-band dispersions. The ground-subband mass therefore governs nearly all electrons bound in the well. The Boltzmann factor from the ground level to the barrier edge is $6.6\times10^{-4}$. These figures are for flat bands. The band bending above lowers the barrier edge beyond the spacers by 40 meV, to 0.210 eV. That raises this factor to $2.9\times10^{-3}$ and leaves the second level within about 1 meV of the lowered edge, so the values given for the second subband do not carry over to the doped structure. These factors are not population fractions, because the number of barrier states grows with the barrier thickness. At the same total density, with one valley and the potential held fixed, barriers of 200 nm and 1 $\mu$m total thickness hold about 2\% and 7\% of the electrons for flat bands, and about 6\% and 25\% with this bending.

For implementation, three points follow.
\begin{enumerate}
\item Find the even levels from $(q/m_w)\sin\theta-(\kappa/m_b)\cos\theta=0$, which has no poles. The ground level has $0<\theta<\pi/2$. Then evaluate \eqref{eq:pb}.
\item For general profiles $m(z)$ and $V(z)$, use $1/m_\parallel=\int F^2/m\,dz$ with normalized $F$. The proof used no property of the square well beyond a bound level that varies continuously with $k$.
\item If the mass tensor is diagonal in the layer axes, put the $z$-masses into the equation for $F$ and average the inverse mass of the chosen in-plane direction. A tilted ellipsoid adds a term linear in $k$ to the Hamiltonian. Its second-order effect is also of order $k^2$, so averaging the in-plane element alone is then wrong. With $w$ the inverse mass tensor and $k$ along $x$, the factor $\exp(-ik\int w_{xz}/w_{zz}\,dz)$ in $F$ removes the linear term, and the quantity to average becomes $w_{xx}-w_{xz}^2/w_{zz}$.
\end{enumerate}

Numbers in the example were calculated in double precision.
